# Large-Distance Levels and Splitting of the Two-Centre Dirac Problem: verification in Python

```python
"""
Two-centre Dirac problem: one electron, two fixed point nuclei of charge Z,
distance R, Hartree atomic units, nuclear repulsion left out.
Result under test, for the pair of levels that grows out of 1s1/2:
  (E_g+E_u)/2 = E0 - Z/R - Z^2 a1/(2 R^4) - Z^2 a2/(2 R^6) + O(R^-7)
  E_u-E_g = (2Z)^(2g+1) R^(2g-1) exp(-g - lam R)/Gamma(2g+1) (1+O(1/(ZR)))
with g = sqrt(1-Z^2/c^2), E0 = g c^2 (rest energy included),
lam = sqrt(c^4-E0^2)/c, a1 and a2 = dipole and quadrupole polarizability.
Energies called e or level are E - c^2.
The two-centre levels come from exact elimination of the small component:
the quadratic form  c^2 |sigma.grad phi|^2/(2c^2+e-V) + (V-e)|phi|^2
has lowest eigenvalue zero at the true level e.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from scipy.special import eval_laguerre, eval_genlaguerre, gamma as Gamma

c = 1.0 / constants.fine_structure
HARTREE_EV = constants.value("Hartree energy in eV")
BOHR_PM = constants.value("Bohr radius") * 1e12


def unit_nodes(n):
    t, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (t + 1), 0.5 * w


def atom(Z):
    """gamma, E0 - c^2 and lambda of the 1s1/2 level."""
    g = np.sqrt(1 - (Z / c) ** 2)
    E0 = g * c**2
    return g, -Z**2 / (1 + g), np.sqrt(c**4 - E0**2) / c


def polarizability(Z, l, nb=10):
    """2^l-pole polarizability of 1s1/2 from the radial response equations."""
    g, e0, _ = atom(Z)
    t, w = unit_nodes(240)
    rmax = 50.0 / Z
    r, w = rmax * t**3, 3 * rmax * t**2 * w
    a = (Z / c) / (1 + g)
    norm = np.sqrt((2 * Z) ** (2 * g + 1) / ((1 + a * a) * Gamma(2 * g + 1)))
    P0 = norm * r**g * np.exp(-Z * r)
    Q0 = -a * P0
    V = -Z / r
    sw = np.sqrt(w)
    total = 0.0
    for kappa, weight in ((l, l), (-l - 1, l + 1)):
        gk = np.sqrt(kappa**2 - (Z / c) ** 2)
        powers = [gk + k for k in range(nb)]
        if kappa < 0:
            powers += [g + l + k for k in range(nb)]
        cols, pq = [], []
        for s in powers:
            b = (Z * r) ** s * np.exp(-Z * r)
            b = b / np.sqrt(np.sum(w * b * b))
            db = b * (s / r - Z)
            zero = np.zeros_like(b)
            cols.append(np.r_[sw * (V - e0) * b, sw * (db + kappa * b / r)])
            pq.append((b, zero))
            cols.append(np.r_[sw * (-db + kappa * b / r),
                              sw * (V - 2 * c**2 - e0) * b / c**2])
            pq.append((zero, b / c))
        M = np.array(cols).T
        size = np.linalg.norm(M, axis=0)
        rhs = np.r_[sw * r**l * P0, sw * r**l * Q0 / c]
        x = np.linalg.lstsq(M / size, rhs, rcond=1e-14)[0] / size
        p = sum(xi * f[0] for xi, f in zip(x, pq))
        q = sum(xi * f[1] for xi, f in zip(x, pq))
        total += 2 * weight / (2 * l + 1) ** 2 * np.sum(w * r**l * (P0 * p + Q0 * q))
    return total


def centre_functions(x, y, ym, R, Z, n1, n2):
    """Functions on nucleus A (z=-R/2); x=xi-1, y=1+eta, ym=1-eta.
    Returns phi1, phi2 and the two components of sigma.grad phi."""
    g = atom(Z)[0]
    g2 = np.sqrt(4 - (Z / c) ** 2)
    rA, rB = R / 2 * (x + y), R / 2 * (x + ym)
    rho = R / 2 * np.sqrt(x * (2 + x) * y * ym)
    zA, zB = R / 2 * (y - x + x * y), -R / 2 * (ym - x + x * ym)
    s1z, s1r = zA / rA + zB / rB, rho / rA + rho / rB
    s2z, s2r = zA / rA - zB / rB, rho / rA - rho / rB
    u, v = Z * R * x, Z * R * y
    base = (Z * rA) ** (g - 1) * np.exp(-Z * rA)
    dlog = (g - 1) / rA - Z
    zero = np.zeros_like(x)

    def lag(n, s):
        d = -eval_genlaguerre(n - 1, 1, s) if n > 0 else np.zeros_like(s)
        return eval_laguerre(n, s), d

    first = [lag(i, u) for i in range(n1)]
    second = [lag(j, v) for j in range(n2)]
    out = []
    for Li, dLi in first:
        for Lj, dLj in second:
            F = base * Li * Lj
            Fz = F * dlog * zA / rA + Z * base * (dLi * Lj * s1z + Li * dLj * s2z)
            Fr = F * dlog * rho / rA + Z * base * (dLi * Lj * s1r + Li * dLj * s2r)
            out.append((F, zero, Fz, Fr))
            out.append((zero, Z * rho * F, Z * (2 * F + rho * Fr), -Z * rho * Fz))
    # p1/2 and p3/2 functions with their own singular powers
    q = Z * (Z * rA) ** (g - 2) * np.exp(-Z * rA)
    out.append((zA * q, rho * q, q * (3 + g - 2 - Z * rA), zero))
    for k in range(2):
        s = g2 - 2 + k
        q = Z * (Z * rA) ** s * np.exp(-Z * rA)
        rdq = q * (s - Z * rA)
        out.append((2 * zA * q, -rho * q, rdq * (2 * zA**2 - rho**2) / rA**2,
                    3 * rdq * zA * rho / rA**2))
    return np.array(out).transpose(1, 0, 2)


def with_parity(here, mirrored, sign):
    """Add the inversion image; sign=+1 gerade, -1 ungerade."""
    factors = np.array([sign, -sign, -sign, sign])[:, None, None]
    return here + factors * mirrored


def solve_level(f, w, V, e):
    """Level e and basis coefficients by Newton steps on the lowest eigenvalue."""
    S = (f[0] * w) @ f[0].T + (f[1] * w) @ f[1].T
    scale = 1 / np.sqrt(np.diag(S))
    s, U = np.linalg.eigh(S * scale[:, None] * scale[None, :])
    keep = s > 1e-11
    X = scale[:, None] * U[:, keep] / np.sqrt(s[keep])
    h = np.array([X.T @ part for part in f])
    pot = (h[0] * (w * V)) @ h[0].T + (h[1] * (w * V)) @ h[1].T
    for _ in range(5):
        k = c**2 * w / (2 * c**2 + e - V)
        M = pot + (h[2] * k) @ h[2].T + (h[3] * k) @ h[3].T
        M = 0.5 * (M + M.T)
        val, vec = eigh(M, subset_by_index=[0, 0])
        vec = vec[:, 0]
        d1, d2 = vec @ h[2], vec @ h[3]
        lower = np.sum(k * (d1**2 + d2**2) / (2 * c**2 + e - V))
        step = (val[0] - e) / (1 + lower)
        e += step
    assert abs(step) < 1e-9 * abs(e)
    return e, X @ vec


def two_centre(Z, ZR, n1=6, n2=11, flux=False):
    """Gerade and ungerade levels; with flux=True also the plane-flux splitting."""
    R = ZR / Z
    t, wt = unit_nodes(60)
    xmax = 50.0 / ZR
    x, y = np.meshgrid(xmax * t**3, t**3, indexing="ij")
    wx, wy = np.meshgrid(3 * xmax * t**2 * wt, 3 * t**2 * wt, indexing="ij")
    x, y, w = x.ravel(), y.ravel(), (wx * wy).ravel()
    ym = 2 - y
    w = 2 * np.pi * (R / 2) ** 3 * (x + y) * (x + ym) * w
    V = -Z / (R / 2 * (x + y)) - Z / (R / 2 * (x + ym))
    here = centre_functions(x, y, ym, R, Z, n1, n2)
    mirrored = centre_functions(x, ym, y, R, Z, n1, n2)
    start = atom(Z)[1] - Z / R
    levels, coeffs, fields = [], [], []
    for sign in (1, -1):
        f = with_parity(here, mirrored, sign)
        e, v = solve_level(f, w, V, start)
        levels.append(e)
        coeffs.append(v)
        fields.append(np.array([v @ part for part in f]))
    if not flux:
        return levels[0], levels[1]
    G, U = fields
    kg, ku = [1 / (2 * c**2 + e - V) for e in levels]
    overlap = np.sum(w * (G[0] * U[0] + G[1] * U[1]
                          + c**2 * kg * ku * (G[2] * U[2] + G[3] * U[3])))
    xp, one = xmax * t**3, np.ones_like(t)
    area = 2 * np.pi * (R / 2) ** 2 * (1 + xp) * 3 * xmax * t**2 * wt
    Vp = -4 * Z / (R * (1 + xp))
    plane = centre_functions(xp, one, one, R, Z, n1, n2)
    G, U = [np.array([v @ part for part in with_parity(plane, plane, s)])
            for s, v in zip((1, -1), coeffs)]
    kg, ku = [1 / (2 * c**2 + e - Vp) for e in levels]
    current = c**2 * np.sum(area * ((G[2] * U[0] - G[3] * U[1]) * kg
                                    - (G[0] * U[2] - G[1] * U[3]) * ku))
    return levels[0], levels[1], current / overlap


def splitting_formula(Z, R):
    g, _, lam = atom(Z)
    return ((2 * Z) ** (2 * g + 1) * R ** (2 * g - 1)
            * np.exp(-g - lam * R) / Gamma(2 * g + 1))


# ---- polarizabilities: light-atom limit and stability with the basis
light1, light2 = polarizability(1.0, 1), polarizability(1.0, 2)
print(f"Z=1 dipole polarizability      {light1:.5f} a.u.")
print(f"Z=1 quadrupole polarizability  {light2:.4f} a.u.")
assert abs(light1 / 4.5 - 1) < 1e-3 and abs(light2 / 15 - 1) < 1e-3

Z = 80.0
g, e0, lam = atom(Z)
a1, a2 = polarizability(Z, 1), polarizability(Z, 2)
assert abs(polarizability(Z, 1, 8) / a1 - 1) < 1e-5
naive = np.sqrt(-2 * e0)
print(f"speed of light c               {c:.6f} a.u.")
print(f"Z = {Z:.0f}: gamma                  {g:.6f}")
print(f"1s level E0-c^2                {e0:.5f} hartree")
print(f"lambda = sqrt(c^4-E0^2)/c      {lam:.5f} 1/bohr")
print(f"sqrt(-2(E0-c^2))               {naive:.5f} 1/bohr")
print(f"dipole polarizability a1       {a1:.6e} a.u.")
print(f"Z^4 a1                         {a1 * Z**4:.5f} a.u.")
print(f"quadrupole polarizability a2   {a2:.6e} a.u.")
print(f"Z^6 a2                         {a2 * Z**6:.4f} a.u.")

# ---- two-centre levels against the expansion and the splitting formula
levels = {}
for ZR in (10, 13, 16, 20, 24):
    if ZR == 10:
        eg, eu, flux_split = two_centre(Z, ZR, flux=True)
    else:
        eg, eu = two_centre(Z, ZR)
    levels[ZR] = (eg, eu)
    print(f"ZR={ZR}: R={ZR / Z:.4f} bohr, e_g={eg:.6f}, e_u={eu:.6f} hartree")

deviation = {}
for ZR in (16, 20, 24):
    R = ZR / Z
    shift = np.mean(levels[ZR]) - e0 + Z / R
    dip, quad = -Z**2 * a1 / (2 * R**4), -Z**2 * a2 / (2 * R**6)
    a_eff = -2 * R**4 * (shift - quad) / Z**2
    deviation[ZR] = a_eff / a1 - 1
    print(f"ZR={ZR}: mean shift beyond -Z/R {shift:.6f} hartree")
    print(f"   dipole term {dip:.6f}, quadrupole term {quad:.6f} hartree")
    print(f"   a1 from two-centre levels / a1 - 1 = {deviation[ZR]:.5f}")
assert abs(deviation[24]) < 0.01
assert abs(deviation[24]) < abs(deviation[16])

split = {ZR: levels[ZR][1] - levels[ZR][0] for ZR in (10, 13, 16)}
for ZR, d in split.items():
    f = splitting_formula(Z, ZR / Z)
    print(f"ZR={ZR}: splitting {d:.6f}, formula {f:.6f} hartree, ratio {d / f:.4f}")
print(f"ZR=10: splitting from plane flux {flux_split:.6f} hartree")
assert abs(flux_split / split[10] - 1) < 0.03

small = two_centre(Z, 13, n1=5, n2=9)
change = (small[1] - small[0]) / split[13] - 1
print(f"ZR=13: relative change of splitting in smaller basis {change:.1e}")
assert abs(change) < 0.01

slope = -(np.log(split[16] / split[10]) - (2 * g - 1) * np.log(16 / 10)) / (6 / Z)
print(f"decay constant from levels     {slope:.4f} 1/bohr")
assert abs(slope - lam) < 0.25 * abs(naive - lam)

x3 = np.array([10.0, 13.0, 16.0])
ratio80 = np.array([split[int(s)] / splitting_formula(Z, s / Z) for s in x3])
ratio40 = []
for s in x3:
    eg, eu = two_centre(40.0, s)
    ratio40.append((eu - eg) / splitting_formula(40.0, s / 40.0))
limit80 = np.polyfit(1 / x3, ratio80, 2)[-1]
limit40 = np.polyfit(1 / x3, ratio40, 2)[-1]
print(f"ratio extrapolated to infinite R, Z=80: {limit80:.4f}")
print(f"ratio extrapolated to infinite R, Z=40: {limit40:.4f}")
print(f"factor 2^(2g) exp(-g) of the other nucleus, Z=80: {4**g * np.exp(-g):.4f}")
assert abs(limit80 - 1) < 0.03 and abs(limit40 - 1) < 0.03

print(f"ZR=16: R = {16 / Z * BOHR_PM:.4f} pm")
print(f"ZR=16: splitting = {split[16] * HARTREE_EV:.5f} eV")
print("done: every assertion held")
```

It prints:

```
Z=1 dipole polarizability      4.49975 a.u.
Z=1 quadrupole polarizability  14.9988 a.u.
speed of light c               137.035999 a.u.
Z = 80: gamma                  0.811906
1s level E0-c^2                -3532.19209 hartree
lambda = sqrt(c^4-E0^2)/c      80.00000 1/bohr
sqrt(-2(E0-c^2))               84.04989 1/bohr
dipole polarizability a1       7.256230e-08 a.u.
Z^4 a1                         2.97215 a.u.
quadrupole polarizability a2   3.196014e-11 a.u.
Z^6 a2                         8.3782 a.u.
ZR=10: R=0.1250 bohr, e_g=-4174.341896, e_u=-4172.046345 hartree
ZR=13: R=0.1625 bohr, e_g=-4024.909583, e_u=-4024.774184 hartree
ZR=16: R=0.2000 bohr, e_g=-3932.343427, e_u=-3932.335739 hartree
ZR=20: R=0.2500 bohr, e_g=-3852.252188, e_u=-3852.252026 hartree
ZR=24: R=0.3000 bohr, e_g=-3798.887609, e_u=-3798.887606 hartree
ZR=16: mean shift beyond -Z/R -0.147490 hartree
   dipole term -0.145125, quadrupole term -0.001598 hartree
   a1 from two-centre levels / a1 - 1 = 0.00529
ZR=20: mean shift beyond -Z/R -0.060014 hartree
   dipole term -0.059443, quadrupole term -0.000419 hartree
   a1 from two-centre levels / a1 - 1 = 0.00256
ZR=24: mean shift beyond -Z/R -0.028848 hartree
   dipole term -0.028667, quadrupole term -0.000140 hartree
   a1 from two-centre levels / a1 - 1 = 0.00144
ZR=10: splitting 2.295551, formula 2.297421 hartree, ratio 0.9992
ZR=13: splitting 0.135399, formula 0.134721 hartree, ratio 1.0050
ZR=16: splitting 0.007688, formula 0.007635 hartree, ratio 1.0069
ZR=10: splitting from plane flux 2.295570 hartree
ZR=13: relative change of splitting in smaller basis 1.2e-07
decay constant from levels     79.8976 1/bohr
ratio extrapolated to infinite R, Z=80: 0.9990
ratio extrapolated to infinite R, Z=40: 0.9968
factor 2^(2g) exp(-g) of the other nucleus, Z=80: 1.3684
ZR=16: R = 10.5835 pm
ZR=16: splitting = 0.20919 eV
done: every assertion held
```
